# Why a negative-U oxygen vacancy is never most stable singly charged: test program

```python
"""
Result under test: a vacancy with formation energies E_q + q*E_F (q = 0, 1, 2)
never has q = 1 as its most stable state if U = E_2 + E_0 - 2*E_1 < 0; the
q = 1 state then lies at least |U|/2 above the most stable one.
E_F: Fermi level from the valence band edge. Energies in eV, lengths in nm.
Example parameters are round, rough values in the regime of a hafnia capacitor.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog, minimize_scalar
from scipy.special import erfc

rng = np.random.default_rng(7)
k_B = const.k / const.e                      # eV/K
charges = np.array([0, 1, 2])


def second_difference(energy):
    """energy = (E_0, E_1, E_2)"""
    return energy[2] + energy[0] - 2 * energy[1]


def lines(energy, fermi):
    """formation energies, one row per charge state"""
    return np.asarray(energy)[:, None] + charges[:, None] * fermi


# ---------- theorem, sharp bound and converse on random energies ----------
step = 0.001
scan = np.arange(-1.0, 8.0, step)
negative_cases = positive_cases = 0
for _ in range(150):
    energy = np.array([rng.uniform(5, 9), rng.uniform(2, 5), rng.uniform(-2, 2)])
    U_random = second_difference(energy)
    # linear program: largest t with t <= E_2-E_1+E_F and t <= E_0-E_1-E_F
    best = linprog([0, -1], A_ub=[[-1, 1], [1, 1]],
                   b_ub=[energy[2] - energy[1], energy[0] - energy[1]],
                   bounds=[(None, None), (None, None)])
    assert best.success and abs(best.x[1] - U_random / 2) < 1e-7
    plus_width = step * np.sum(np.argmin(lines(energy, scan), axis=0) == 1)
    if U_random < 0:
        negative_cases += 1
        assert plus_width == 0
    else:
        positive_cases += 1
        assert abs(plus_width - U_random) < 2.1 * step   # grid resolution
assert negative_cases > 20 and positive_cases > 20

# ---------- several sites, each with negative U ----------
for _ in range(40):
    sites = []
    while len(sites) < 3:
        trial = np.array([rng.uniform(5, 9), rng.uniform(2, 5), rng.uniform(-2, 2)])
        if second_difference(trial) < 0:
            sites.append(lines(trial, scan))
    lowest_by_charge = np.min(np.array(sites), axis=0)
    assert not np.any(np.argmin(lowest_by_charge, axis=0) == 1)

# ---------- example inputs ----------
gap = 5.7
E = np.array([6.8, 3.7, 0.2])                # q = 0, 1, 2
U = second_difference(E)
level_2_1, level_1_0 = E[1] - E[2], E[0] - E[1]
level_2_0 = (E[0] - E[2]) / 2
gap_scan = np.arange(0, gap, step)
stable = np.argmin(lines(E, gap_scan), axis=0)
assert U < 0 and set(stable) == {0, 2}
switch = gap_scan[np.argmax(stable == 0)]
assert abs(switch - level_2_0) < 1.5 * step
assert abs((level_1_0 - level_2_1) - U) < 1e-12

# positive U whose q = 1 window lies above the gap
E_outside = np.array([12.3, 6.0, 0.0])
wide_scan = np.arange(0, 9, step)
assert second_difference(E_outside) > 0
assert not np.any(np.argmin(lines(E_outside, gap_scan), axis=0) == 1)
assert np.any(np.argmin(lines(E_outside, wide_scan), axis=0) == 1)

# ---------- lattice relaxation as the source of negative U ----------
site_energy, repulsion = 4.2, 1.0            # eV
stiffness, coupling = 3500.0, 70.0           # eV/nm^2, eV/nm


def lattice_energy(n, Q):
    return (E[2] + n * site_energy + repulsion * n * (n - 1) / 2
            - coupling * n * Q + stiffness * Q**2 / 2)


minima = [minimize_scalar(lambda Q, n=2 - q: lattice_energy(n, Q)) for q in charges]
relaxed = np.array([m.fun for m in minima])
assert np.allclose(relaxed, E, atol=1e-7)
U_lattice = repulsion - coupling**2 / stiffness
assert abs(second_difference(relaxed) - U_lattice) < 1e-7
for Q in (0.0, 0.013, 0.04):
    frozen = [lattice_energy(2 - q, Q) for q in charges]
    assert abs(second_difference(frozen) - repulsion) < 1e-9
Q_plus = minima[1].x
relaxation_energy = lattice_energy(1, 0.0) - relaxed[1]

# ---------- thermal population from the four spin microstates, U held fixed ----------
near = level_2_0 + np.arange(-0.3, 0.3, 1e-4)


def populations(T):
    weight = np.zeros((3, near.size))
    curves = lines(E, near)
    floor = curves.min(axis=0)
    for up, down in itertools.product((0, 1), repeat=2):
        q = 2 - up - down
        weight[q] += np.exp(-(curves[q] - floor) / (k_B * T))
    return weight / weight.sum(axis=0)


T_use, T_anneal = 300.0, 873.0
max_plus = {}
for T in (T_use, T_anneal):
    max_plus[T] = populations(T)[1].max()
    formula = 1 / (1 + np.exp(-U / (2 * k_B * T)))
    assert abs(max_plus[T] / formula - 1) < 1e-4
T_cross = -U / (2 * k_B * np.log(2))
assert not np.any(np.argmax(populations(0.98 * T_cross), axis=0) == 1)
assert np.any(np.argmax(populations(1.02 * T_cross), axis=0) == 1)

# ---------- energy errors that could change the sign ----------
safe_error = -U / 4
corners = np.array(list(itertools.product((-1, 1), repeat=3)))
assert all(second_difference(E + 0.99 * safe_error * c) < 0 for c in corners)
assert any(second_difference(E + 1.01 * safe_error * c) > 0 for c in corners)


# ---------- periodic images of a charge in a cubic cell ----------
def madelung(split):
    """Ewald sum, unit cube, point charge in a uniform neutralizing background"""
    n = np.array([v for v in itertools.product(range(-6, 7), repeat=3) if any(v)])
    r = np.sqrt((n**2).sum(axis=1))
    G2 = (2 * np.pi * r)**2
    total = np.sum(4 * np.pi / G2 * np.exp(-G2 / (4 * split**2)))
    total += np.sum(erfc(split * r) / r)
    return -(total - 2 * split / np.sqrt(np.pi) - np.pi / split**2)


alpha = madelung(1.5)
assert abs(alpha - madelung(2.5)) < 1e-9
cell, eps_r = 1.0, 20.0
delta = alpha * const.e / (8 * np.pi * const.epsilon_0 * eps_r * cell * 1e-9)
U_raw = second_difference(E - charges**2 * delta)
assert abs(U - U_raw - 2 * delta) < 1e-12

# ---------- vibrations and field dipoles: rise of U for the assumed sizes ----------
modes, quantum, softening = 12, 0.040, 0.05  # number, eV, fraction


def vibration_free_energy(hw, T):
    return modes * k_B * T * np.log(2 * np.sinh(hw / (2 * k_B * T)))


hw_by_charge = quantum * np.array([1, 1 - softening, 1])
vibration_shift = second_difference(vibration_free_energy(hw_by_charge, T_anneal))
classical = -2 * modes * k_B * T_anneal * np.log(1 - softening)
assert abs(vibration_shift / classical - 1) < 0.05   # small quantum correction
film, field_MV_cm, breakdown_MV_cm = 10.0, 3.0, 5.0
field = 0.1 * field_MV_cm                    # V/nm
dipole_length = 0.05                         # nm, dipole divided by e
dipole_shift = max(second_difference(-field * dipole_length * c) for c in corners)
assert abs(dipole_shift - 4 * field * dipole_length) < 1e-12
U_worst = U + vibration_shift + dipole_shift
assert U_worst < 0

# ---------- lifetime of a q = 1 state that has been made ----------
attempt, mass_ratio, metal_depth = 1e13, 0.2, 2.0   # Hz, m/m_e, eV
thermal_depth = gap - level_2_1
vertical_depth = gap + lattice_energy(0, Q_plus) - lattice_energy(1, Q_plus)
assert abs(vertical_depth - thermal_depth - relaxation_energy) < 1e-6
thermal_time = np.exp(thermal_depth / (k_B * T_use)) / attempt
root = np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar * 1e-9
distance = film / 2
exit_depth = vertical_depth - field * distance
assert 0 < exit_depth < metal_depth          # empty metal states are reached
exponent = 2 * root * quad(lambda x: np.sqrt(vertical_depth - field * x), 0, distance)[0]
closed = 4 * root / (3 * field) * (vertical_depth**1.5 - exit_depth**1.5)
assert abs(exponent / closed - 1) < 1e-9
tunnel_time = np.exp(exponent) / attempt

# ---------- printed numbers ----------
print(f"Band gap (rough): {gap:.1f} eV")
print(f"Intercepts E(2+), E(+), E(0): {E[2]:.1f}, {E[1]:.1f}, {E[0]:.1f} eV")
print(f"U: {U:.2f} eV; least height of + above ground: {-U/2:.2f} eV")
print(f"Level 2+/+: {level_2_1:.2f} eV")
print(f"Level +/0: {level_1_0:.2f} eV")
print(f"Level 2+/0: {level_2_0:.2f} eV")
names = {0: "0", 1: "+", 2: "2+"}
for ef in (2.0, level_1_0, level_2_0, level_2_1, 4.5):
    e0, e1, e2 = lines(E, np.array([ef]))[:, 0]
    label = "2+ and 0 tie" if abs(e0 - e2) < 1e-9 else names[int(np.argmin([e0, e1, e2]))]
    print(f"E_F {ef:.2f} eV: 2+ {e2:.2f}, + {e1:.2f}, 0 {e0:.2f} eV; lowest: {label}")
print(f"Random cases: {negative_cases} with U<0, {positive_cases} with U>0")
print(f"Case with + window above gap: U {second_difference(E_outside):.2f} eV,"
      f" window {E_outside[1]-E_outside[2]:.2f} to {E_outside[0]-E_outside[1]:.2f} eV")
print(f"Lattice model e0, V: {site_energy:.1f}, {repulsion:.1f} eV")
print(f"Lattice model K: {stiffness:.0f} eV/nm^2; g: {coupling:.0f} eV/nm")
print(f"Relaxed Q for 2+, +, 0: {abs(minima[2].x):.3f}, {Q_plus:.3f}, {minima[0].x:.3f} nm")
print(f"One-electron relaxation energy: {relaxation_energy:.2f} eV")
print(f"U relaxed: {second_difference(relaxed):.2f} eV; U frozen: {repulsion:.2f} eV")
for T in (T_use, T_anneal):
    print(f"Largest + fraction at {T:.0f} K: {max_plus[T]:.2e}")
print(f"Temperature where + could be most populated, U held fixed: {T_cross:.0f} K")
print(f"Safe error in each energy: {safe_error:.2f} eV")
print(f"Cubic image constant alpha: {alpha:.4f}")
print(f"Cell side: {cell:.1f} nm; static permittivity (rough): {eps_r:.0f}")
print(f"Leading image term delta: {delta:.3f} eV; rise of U: {2*delta:.3f} eV")
print(f"U without image correction: {U_raw:.2f} eV")
print(f"Vibrations assumed: {modes} modes, {1000*quantum:.0f} meV,"
      f" {100*softening:.0f} % softer in +")
print(f"Vibrational rise of U at {T_anneal:.0f} K: {vibration_shift:.3f} eV")
print(f"Film: {film:.0f} nm; field: {field_MV_cm:.1f} MV/cm")
print(f"Rough breakdown field: {breakdown_MV_cm:.1f} MV/cm;"
      f" field/breakdown: {field_MV_cm/breakdown_MV_cm:.2f}")
print(f"Assumed dipole bound: e x {dipole_length:.2f} nm; rise of U: {dipole_shift:.3f} eV")
print(f"U with both rises: {U_worst:.2f} eV")
print(f"Electron depth in +: thermal {thermal_depth:.2f}, vertical {vertical_depth:.2f} eV")
print(f"Attempt rate (rough): {attempt:.0e} Hz; tunnel mass (rough): {mass_ratio:.1f} m_e")
print(f"Thermal emission time at {T_use:.0f} K, no field, lower estimate: {thermal_time:.0e} s")
print(f"Metal Fermi level below band edge (rough): {metal_depth:.1f} eV")
print(f"Tunnel distance: {distance:.0f} nm; depth at electrode: {exit_depth:.2f} eV")
print(f"Tunnel exponent (single parabolic band): {exponent:.1f}; tunnel time (uncertain by orders of magnitude): {tunnel_time:.0e} s")
print("all good")
```

Printed output:

```
Band gap (rough): 5.7 eV
Intercepts E(2+), E(+), E(0): 0.2, 3.7, 6.8 eV
U: -0.40 eV; least height of + above ground: 0.20 eV
Level 2+/+: 3.50 eV
Level +/0: 3.10 eV
Level 2+/0: 3.30 eV
E_F 2.00 eV: 2+ 4.20, + 5.70, 0 6.80 eV; lowest: 2+
E_F 3.10 eV: 2+ 6.40, + 6.80, 0 6.80 eV; lowest: 2+
E_F 3.30 eV: 2+ 6.80, + 7.00, 0 6.80 eV; lowest: 2+ and 0 tie
E_F 3.50 eV: 2+ 7.20, + 7.20, 0 6.80 eV; lowest: 0
E_F 4.50 eV: 2+ 9.20, + 8.20, 0 6.80 eV; lowest: 0
Random cases: 82 with U<0, 68 with U>0
Case with + window above gap: U 0.30 eV, window 6.00 to 6.30 eV
Lattice model e0, V: 4.2, 1.0 eV
Lattice model K: 3500 eV/nm^2; g: 70 eV/nm
Relaxed Q for 2+, +, 0: 0.000, 0.020, 0.040 nm
One-electron relaxation energy: 0.70 eV
U relaxed: -0.40 eV; U frozen: 1.00 eV
Largest + fraction at 300 K: 4.36e-04
Largest + fraction at 873 K: 6.55e-02
Temperature where + could be most populated, U held fixed: 3348 K
Safe error in each energy: 0.10 eV
Cubic image constant alpha: 2.8373
Cell side: 1.0 nm; static permittivity (rough): 20
Leading image term delta: 0.102 eV; rise of U: 0.204 eV
U without image correction: -0.60 eV
Vibrations assumed: 12 modes, 40 meV, 5 % softer in +
Vibrational rise of U at 873 K: 0.095 eV
Film: 10 nm; field: 3.0 MV/cm
Rough breakdown field: 5.0 MV/cm; field/breakdown: 0.60
Assumed dipole bound: e x 0.05 nm; rise of U: 0.060 eV
U with both rises: -0.25 eV
Electron depth in +: thermal 2.20, vertical 2.90 eV
Attempt rate (rough): 1e+13 Hz; tunnel mass (rough): 0.2 m_e
Thermal emission time at 300 K, no field, lower estimate: 9e+23 s
Metal Fermi level below band edge (rough): 2.0 eV
Tunnel distance: 5 nm; depth at electrode: 1.40 eV
Tunnel exponent (single parabolic band): 33.4; tunnel time (uncertain by orders of magnitude): 3e+01 s
all good
```
